# Free-molecular drag on a sphere with specular or diffuse reflection: a program that tests the result

```python
"""
Free-molecular drag on a slowly moving sphere.
Result under test, to first order in the relative speed U:
  specular reflection:            F = (4 pi/3) a^2 n m vbar U
  isothermal diffuse reflection:  F larger by the factor 1 + pi/8
a: sphere radius; n, m, T: number density, molecular mass, temperature;
vbar = sqrt(8kT/(pi m)): mean thermal speed; c0 = sqrt(2kT/m);
s = U/c0: speed ratio. The sphere is at rest and the gas drifts along +z.
Dimensionless tests use a = n*m = c0 = 1, so that kT/m = 1/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi


def legendre_grid(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = (high - low) / 2
    return low + half * (nodes + 1), half * weights


# Local velocity grid: w into the surface, t and y along it.
w, weight_w = legendre_grid(0, 8, 60)
t, weight_t = legendre_grid(-8, 8, 60)
y, weight_y = legendre_grid(-8, 8, 40)
W, T_TAN, Y_TAN = np.meshgrid(w, t, y, indexing="ij")
VOLUME = (weight_w[:, None, None] * weight_t[None, :, None]
          * weight_y[None, None, :])
SPEED2 = W**2 + T_TAN**2 + Y_TAN**2

# Mean normal speed in the flux leaving a wall at the gas temperature.
emit_speed = (quad(lambda x: x**2 * np.exp(-x*x), 0, np.inf)[0]
              / quad(lambda x: x * np.exp(-x*x), 0, np.inf)[0])


def surface_balance(distribution):
    """Add momentum and energy exchange over all surface elements."""
    result = dict(specular=0.0, incident=0.0, recoil=0.0,
                  insulated_recoil=0.0, heat_harmonic=0.0)
    cosines, weights = legendre_grid(-1, 1, 20)
    for mu, weight in zip(cosines, weights):
        # mu is the z component of the outward surface normal.
        vz = -mu * W + np.sqrt(1 - mu**2) * T_TAN
        f = distribution(SPEED2, vz) * VOLUME
        rate = np.sum(W * f)
        energy = np.sum(0.5 * SPEED2 * W * f)
        area = 2 * pi * weight
        result["specular"] += area * (-2 * mu) * np.sum(W**2 * f)
        result["incident"] += area * np.sum(W * vz * f)
        recoil = area * (-mu) * rate * emit_speed
        result["recoil"] += recoil
        # Insulating monatomic case: local emitted energy equals input.
        result["insulated_recoil"] += recoil * np.sqrt(energy / rate)
        # Emission at the gas temperature removes unit energy per molecule.
        result["heat_harmonic"] += 1.5 * weight * (-mu) * (energy - rate)
    return result


def drifting_gas(s):
    return lambda c2, vz: np.exp(-(c2 - 2*s*vz + s*s)) / pi**1.5


vbar_unit = 2 / np.sqrt(pi)
specular_slope = 4 * pi / 3 * vbar_unit
recoil_slope = 2 * pi / 3 * np.sqrt(pi) / 2

# Low-speed forces and their ratio.
s_low = 1e-3
low = surface_balance(drifting_gas(s_low))
ratio = (low["incident"] + low["recoil"]) / low["specular"]
ratio_insulated = ((low["incident"] + low["insulated_recoil"])
                   / low["specular"])
factor = 1 + pi / 8
assert abs(emit_speed - np.sqrt(pi) / 2) < 1e-10
assert abs(low["specular"] / (specular_slope * s_low) - 1) < 1e-6
assert abs(ratio - factor) < 1e-6
assert abs(ratio_insulated - (1 + 9*pi/64)) < 1e-5
assert abs(low["heat_harmonic"] / (s_low / 8) - 1) < 1e-5

# Finite speed: zero specular recoil and exactly linear diffuse recoil.
fast = surface_balance(drifting_gas(1.5))
assert abs(fast["specular"] / fast["incident"] - 1) < 1e-8
assert abs(fast["recoil"] / (recoil_slope * 1.5) - 1) < 1e-8
ratio_fast = (fast["incident"] + fast["recoil"]) / fast["specular"]
assert ratio_fast < factor - 0.01
medium = surface_balance(drifting_gas(0.1))
speed_coefficient = (medium["specular"] / (specular_slope*0.1) - 1) / 0.1**2
assert abs(speed_coefficient - 0.2) < 1e-3

# Thermophoresis: heat-flux distortion without mean molecular flow.
distortion = 0.01
thermal = surface_balance(
    lambda c2, vz: np.exp(-c2) / pi**1.5
    * (1 + distortion * (c2 - 2.5) * vz))
heat_flux_unit = distortion * 0.5 * 4*pi/3 * quad(
    lambda v: v**6 * (v*v - 2.5) * np.exp(-v*v) / pi**1.5, 0, np.inf)[0]
thermal_prediction = 32 * heat_flux_unit / (15 * vbar_unit)
assert abs(thermal["specular"] / thermal_prediction - 1) < 1e-7
assert abs((thermal["incident"] + thermal["recoil"])
           / thermal_prediction - 1) < 1e-7

# Individual reflected molecules, partial diffuse reflection, hot surface.
rng = np.random.default_rng(4821)
samples = 600_000
s_mc, alpha_mc, hot_ratio = 0.5, 0.9, 1.5
thermal_velocity = rng.normal(size=(samples, 3)) / np.sqrt(2)
velocity = thermal_velocity.copy()
velocity[:, 2] += s_mc
speed = np.linalg.norm(velocity, axis=1)
direction = velocity / speed[:, None]
side = np.cross(direction, rng.normal(size=(samples, 3)))
side /= np.linalg.norm(side, axis=1)[:, None]
impact2 = rng.random(samples)
normal = (-np.sqrt(1 - impact2)[:, None] * direction
          + np.sqrt(impact2)[:, None] * side)
out_specular = velocity - 2 * np.sum(velocity*normal, axis=1)[:, None] * normal
tangent = rng.normal(size=(samples, 3)) / np.sqrt(2)
tangent -= np.sum(tangent * normal, axis=1)[:, None] * normal
out_diffuse = np.sqrt(hot_ratio) * (
    tangent + np.sqrt(-np.log1p(-rng.random(samples)))[:, None] * normal)
is_diffuse = rng.random(samples) < alpha_mc
outgoing = np.where(is_diffuse[:, None], out_diffuse, out_specular)
force_samples = pi * speed * (velocity[:, 2] - outgoing[:, 2])
mc_force = force_samples.mean()
mc_error = force_samples.std() / np.sqrt(samples)
mc_balance = surface_balance(drifting_gas(s_mc))
mc_expected = (mc_balance["specular"]
               + alpha_mc * np.sqrt(hot_ratio) * recoil_slope * s_mc)
assert mc_error / mc_expected < 0.01
assert abs(mc_force - mc_expected) < 5 * mc_error

# The square root of two in the mean free path is a relative-speed ratio.
half_count = samples // 2
relative_speed = np.linalg.norm(
    thermal_velocity[:half_count] - thermal_velocity[half_count:], axis=1)
relative_ratio = (relative_speed.mean()
                  / np.linalg.norm(thermal_velocity, axis=1).mean())
assert abs(relative_ratio - np.sqrt(2)) < 0.01

# Rough conditions for a particle in an argon purge.
pressure_torr, temperature = 1.0, 473.0
diameter_nm, speed_SI = 100.0, 1.0
particle_density, particle_conductivity = 3000.0, 2.0
atom_diameter_nm, gas_conductivity = 0.36, 0.025
gradient_K_cm, hotter_by, diffuse_fraction = 10.0, 20.0, 0.9
mass_u = 39.95

pressure = pressure_torr * const.torr
kT = const.k * temperature
mass = mass_u * const.atomic_mass
number_density = pressure / kT
gas_density = number_density * mass
vbar = np.sqrt(8 * kT / (pi * mass))
c0 = np.sqrt(2 * kT / mass)
emission_SI = np.sqrt(pi * kT / (2 * mass))
radius = diameter_nm * 1e-9 / 2
speed_ratio = speed_SI / c0
path = 1 / (np.sqrt(2)*pi*(atom_diameter_nm*1e-9)**2*number_density)
force_specular = 4*pi/3 * radius**2 * gas_density * vbar * speed_SI
force_diffuse = factor * force_specular
example = surface_balance(drifting_gas(speed_ratio))
force_unit = gas_density * radius**2 * c0**2
assert abs(example["specular"]*force_unit/force_specular - 1) < 1e-5
assert abs((example["incident"] + example["recoil"])
           * force_unit / force_diffuse - 1) < 1e-5

particle_mass = 4*pi/3 * radius**3 * particle_density
weight_force = particle_mass * const.g
stop_specular = particle_mass * speed_SI / force_specular
stop_diffuse = particle_mass * speed_SI / force_diffuse
inside_difference = pressure*speed_SI*radius/(2*particle_conductivity)
hot_factor = 1 + pi/8 * np.sqrt((temperature + hotter_by)/temperature)
partial_factor = 1 + diffuse_fraction * pi/8
thermal_speed = np.sqrt(kT / particle_mass)
heat_flux = gas_conductivity * gradient_K_cm * 100
thermal_force = 32 * radius**2 * heat_flux / (15 * vbar)
assert path > 100 * radius and speed_ratio < 0.01


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Speed ratio in low-speed test", s_low)
show("Diffuse/specular, quadrature", ratio, digits=7)
show("1 + pi/8", factor, digits=7)
show("Insulating/specular, quadrature", ratio_insulated, digits=7)
show("1 + 9 pi/64", 1 + 9*pi/64, digits=7)
show("Diffuse/specular at s = 1.5", ratio_fast)
show("Coefficient of s^2 in specular drag", speed_coefficient)
show("Monte Carlo speed ratio", s_mc)
show("Monte Carlo diffuse fraction", alpha_mc)
show("Monte Carlo Tw/T", hot_ratio)
show("Monte Carlo force, reduced", mc_force)
show("Monte Carlo standard error", mc_error, digits=2)
show("Predicted force, reduced", mc_expected)
show("Argon pressure", pressure_torr, "Torr")
show("Gas temperature", temperature, "K")
show("Argon atomic mass", mass_u, "u")
show("Particle diameter", diameter_nm, "nm")
show("Relative speed U", speed_SI, "m/s")
show("Particle density, rough", particle_density, "kg/m^3")
show("Particle conductivity, rough", particle_conductivity, "W/(m K)")
show("Argon collision diameter, rough", atom_diameter_nm, "nm")
show("Argon conductivity, rough", gas_conductivity, "W/(m K)")
show("Number density", number_density, "m^-3")
show("Gas mass density", gas_density, "kg/m^3")
show("Mean thermal speed", vbar, "m/s")
show("Mean normal emission speed", emission_SI, "m/s")
show("Speed ratio s", speed_ratio)
show("Mean free path", path*1e6, "um", 3)
show("Mean free path/radius", path/radius, digits=3)
show("Specular drag", force_specular*1e15, "fN", 4)
show("Diffuse recoil part", (force_diffuse-force_specular)*1e15, "fN", 4)
show("Isothermal diffuse drag", force_diffuse*1e15, "fN", 4)
show("Isothermal diffuse drag", force_diffuse, "N", 4)
show("Particle mass", particle_mass, "kg", 4)
show("Particle weight", weight_force*1e15, "fN", 4)
show("Stopping time, specular", stop_specular*1e6, "us", 4)
show("Stopping time, diffuse", stop_diffuse*1e6, "us", 4)
show("Stopping distance, specular", speed_SI*stop_specular*1e6, "um", 4)
show("Stopping distance, diffuse", speed_SI*stop_diffuse*1e6, "um", 4)
show("Settling speed, specular", const.g*stop_specular*1e3, "mm/s", 4)
show("Settling speed, diffuse", const.g*stop_diffuse*1e3, "mm/s", 4)
show("Collision correction scale a/path", 100*radius/path, "%", 2)
show("Finite-speed correction s^2/5", 100*speed_ratio**2/5, "%", 2)
show("Pole-to-pole temperature difference", inside_difference, "K", 2)
show("Particle hotter than gas by", hotter_by, "K")
show("Drag factor for hotter particle", hot_factor)
show("Diffuse fraction, rough", diffuse_fraction)
show("Drag factor at this fraction", partial_factor)
show("Particle thermal speed, one axis", thermal_speed, "m/s", 3)
show("Gas temperature gradient", gradient_K_cm, "K/cm")
show("Heat flux", heat_flux, "W/m^2")
show("Thermophoretic force", thermal_force*1e15, "fN", 3)
show("Thermophoretic force/diffuse drag", 100*thermal_force/force_diffuse, "%", 3)
show("Thermophoretic force/weight", thermal_force/weight_force, digits=3)
show("Radius excess from settling speed, diffuse law used for specular sphere", 100*(factor-1), "%", 3)
print("success")
```

Running it gives:

```
Speed ratio in low-speed test: 0.001
Diffuse/specular, quadrature: 1.392699
1 + pi/8: 1.392699
Insulating/specular, quadrature: 1.441786
1 + 9 pi/64: 1.441786
Diffuse/specular at s = 1.5: 1.2821
Coefficient of s^2 in specular drag: 0.19986
Monte Carlo speed ratio: 0.5
Monte Carlo diffuse fraction: 0.9
Monte Carlo Tw/T: 1.5
Monte Carlo force, reduced: 3.5034
Monte Carlo standard error: 0.0086
Predicted force, reduced: 3.5023
Argon pressure: 1 Torr
Gas temperature: 473 K
Argon atomic mass: 39.95 u
Particle diameter: 100 nm
Relative speed U: 1 m/s
Particle density, rough: 3000 kg/m^3
Particle conductivity, rough: 2 W/(m K)
Argon collision diameter, rough: 0.36 nm
Argon conductivity, rough: 0.025 W/(m K)
Number density: 2.0415e+22 m^-3
Gas mass density: 0.0013543 kg/m^3
Mean thermal speed: 500.68 m/s
Mean normal emission speed: 393.23 m/s
Speed ratio s: 0.0022537
Mean free path: 85.1 um
Mean free path/radius: 1.7e+03
Specular drag: 7.101 fN
Diffuse recoil part: 2.789 fN
Isothermal diffuse drag: 9.889 fN
Isothermal diffuse drag: 9.889e-15 N
Particle mass: 1.571e-18 kg
Particle weight: 0.0154 fN
Stopping time, specular: 221.2 us
Stopping time, diffuse: 158.8 us
Stopping distance, specular: 221.2 um
Stopping distance, diffuse: 158.8 um
Settling speed, specular: 2.169 mm/s
Settling speed, diffuse: 1.558 mm/s
Collision correction scale a/path: 0.059 %
Finite-speed correction s^2/5: 0.0001 %
Pole-to-pole temperature difference: 1.7e-06 K
Particle hotter than gas by: 20 K
Drag factor for hotter particle: 1.4009
Diffuse fraction, rough: 0.9
Drag factor at this fraction: 1.3534
Particle thermal speed, one axis: 0.0645 m/s
Gas temperature gradient: 10 K/cm
Heat flux: 25 W/m^2
Thermophoretic force: 0.266 fN
Thermophoretic force/diffuse drag: 2.69 %
Thermophoretic force/weight: 17.3
Radius excess from settling speed, diffuse law used for specular sphere: 39.3 %
success
```
